# Strain Sharing in a Released Si/SiGe/Si Membrane: verification in Python

```python
# Result under test: a free, coherent Si/SiGe/Si membrane has silicon strain
#   e_Si = f*M_f*t_f / (M_s*T_s + M_f*t_f),
# which is f/2 for equal moduli and equal total thicknesses.
# f: misfit (a_SiGe - a_Si)/a_Si; M_s, M_f: biaxial moduli of Si and SiGe;
# T_s: total Si thickness; t_f: SiGe thickness. Tension is positive.
# The independent road is a relaxed spring network with free edges.
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import spsolve

nm = 1e-9
GPa = 1e9


def silicon_strain(misfit, si_total, sige, modulus_ratio=1.0):
    """Force balance; modulus_ratio is M_SiGe/M_Si."""
    return misfit * modulus_ratio * sige / (si_total + modulus_ratio * sige)


def relax_network(bottom, middle, top, ratio, misfit, columns=160):
    """Horizontal strain of every bond row in a free strip of square cells.

    bottom, middle, top: layer thicknesses in cells. Middle cells have
    stiffness 'ratio' and a natural size larger by 'misfit'.
    """
    rows = bottom + middle + top
    width = columns + 1
    ends, directions, stiffness, rest = [], [], [], []
    diagonal = np.sqrt(0.5)
    for j in range(rows):
        inside = bottom <= j < bottom + middle
        scale = ratio if inside else 1.0
        growth = misfit if inside else 0.0
        for i in range(columns):
            a = j * width + i
            b, c, d = a + 1, a + width, a + width + 1
            # Edge springs are shared by two cells, hence half stiffness.
            cell = [(a, b, 1, 0, 0.5, 1), (c, d, 1, 0, 0.5, 1),
                    (a, c, 0, 1, 0.5, 1), (b, d, 0, 1, 0.5, 1),
                    (a, d, diagonal, diagonal, 0.5, np.sqrt(2)),
                    (b, c, -diagonal, diagonal, 0.5, np.sqrt(2))]
            for p, q, nx, nz, k, length in cell:
                ends.append((p, q))
                directions.append((nx, nz))
                stiffness.append(scale * k)
                rest.append(growth * length)
    ends = np.array(ends)
    directions = np.array(directions, dtype=float)
    stiffness = np.array(stiffness)
    rest = np.array(rest)
    count = len(rest)
    size = 2 * width * (rows + 1)
    index = np.arange(count)
    line = np.concatenate([index] * 4)
    column = np.concatenate([2 * ends[:, 0], 2 * ends[:, 0] + 1,
                             2 * ends[:, 1], 2 * ends[:, 1] + 1])
    value = np.concatenate([-directions[:, 0], -directions[:, 1],
                            directions[:, 0], directions[:, 1]])
    elongation = coo_matrix((value, (line, column)),
                            shape=(count, size)).tocsr()
    matrix = (elongation.T @ diags(stiffness) @ elongation).tocsr()
    load = elongation.T @ (stiffness * rest)
    # Three fixed components remove only rigid motion.
    free = np.setdiff1d(np.arange(size), [0, 1, 2 * columns + 1])
    shift = np.zeros(size)
    shift[free] = spsolve(matrix[free][:, free].tocsc(), load[free])
    horizontal = shift[0::2].reshape(rows + 1, width)
    return np.diff(horizontal, axis=1)


# Given membrane
f = 0.01
t_outer, t_sige = 20 * nm, 40 * nm
T_si = 2 * t_outer
h = T_si + t_sige
cell_size = 5 * nm
M = 180 * GPa                      # rough common biaxial modulus
e_si = silicon_strain(f, T_si, t_sige)
e_sige = e_si - f

# Network against force balance, equal moduli; all rows must agree (flat).
strain = relax_network(4, 8, 4, 1.0, f)
middle_column = strain.shape[1] // 2
centre = strain[:, middle_column]
assert np.max(np.abs(centre - e_si)) < 1e-6
net_curvature_flat = (centre[-1] - centre[0]) / h

# Unequal moduli and other thicknesses: 15/50/15 nm, SiGe half as stiff.
strain_soft = relax_network(3, 10, 3, 0.5, f)[:, middle_column]
e_soft = silicon_strain(f, 30 * nm, 50 * nm, 0.5)
assert np.max(np.abs(strain_soft - e_soft)) < 1e-6

# Reach of the edge disturbance at the top surface
half = strain[-1, :middle_column]
disturbed = np.where(np.abs(half / centre[-1] - 1) > 0.01)[0]
edge_reach = (disturbed[-1] + 1) * cell_size
assert edge_reach < 3 * h

# Asymmetric 10/40/30 nm stack: same mean strain, but bent.
bent = relax_network(2, 8, 6, 1.0, f)[:, middle_column]
offset = (10 * nm + t_sige / 2) - h / 2
curvature = 12 * f * t_sige * offset / h**3
net_curvature = (bent[-1] - bent[0]) / h
# The 16-row grid has a relative bending error of order 2/16**2.
assert abs(net_curvature / curvature - 1) < 0.02
assert abs((bent[-1] + bent[0]) / 2 - e_si) < 0.02 * e_si
bent_bottom = e_si - curvature * h / 2
bent_top = e_si + curvature * h / 2


# Biaxial modulus from the three-dimensional energy of a cubic crystal
def biaxial_modulus(c11, c12):
    return c11 + c12 - 2 * c12**2 / c11


def minimum_energy(c11, c12):
    """Energy density at unit in-plane strain, free normal strain."""
    def energy(z):
        return 0.5 * c11 * (2 + z**2) + c12 * (1 + 2 * z)
    return minimize_scalar(energy).fun


si_c11, si_c12 = 166.0, 64.0       # GPa, rough
ge_c11, ge_c12 = 129.0, 48.0       # GPa, rough
M_si = biaxial_modulus(si_c11, si_c12)
M_ge = biaxial_modulus(ge_c11, ge_c12)
assert abs(minimum_energy(si_c11, si_c12) / M_si - 1) < 1e-8
assert abs(minimum_energy(ge_c11, ge_c12) / M_ge - 1) < 1e-8

# Stored energy per area, by minimization and by formula
best = minimize_scalar(
    lambda e: M * (T_si * (100 * e)**2 + t_sige * (100 * (e - f))**2),
    bounds=(-0.02, 0.02), method="bounded", options={"xatol": 1e-10})
energy_before = M * t_sige * f**2
energy_after = M * f**2 * t_sige * T_si / h
assert abs(best.x - e_si) < 1e-7
assert abs(best.fun / 1e4 / energy_after - 1) < 1e-6

# Neglected effects, as changes of the silicon strain
ge_content = f / 0.042             # rough full Si-Ge misfit 0.042
M_alloy = (1 - ge_content) * M_si + ge_content * M_ge
e_real_moduli = silicon_strain(f, T_si, t_sige, M_alloy / M_si)
change_moduli = e_real_moduli - e_si

# Exact lattice matching, linear stress law, equal thicknesses
e_finite = brentq(lambda e: e + (1 + e) / (1 + f) - 1, 0, f)
assert abs(e_finite - f / (2 + f)) < 1e-10
change_finite = e_finite - e_si

surface_stress = 1.0               # N/m per face, rough
change_surface = -2 * surface_stress / (M * h)

alpha_si, alpha_ge = 2.6e-6, 5.9e-6   # 1/K, rough
heating = 100.0
extra_misfit = ge_content * (alpha_ge - alpha_si) * heating
change_heat = silicon_strain(f + extra_misfit, T_si, t_sige) - e_si

a_si = physical_constants["lattice parameter of silicon"][0]
burgers = a_si / np.sqrt(2)
burgers_misfit = burgers / 2       # part that relieves misfit
spacing = 1e-6
lost_misfit = burgers_misfit / spacing
change_lines = silicon_strain(f - lost_misfit, T_si, t_sige) - e_si

# Line energy of a screw dislocation, from its displacement field
G = 65 * GPa                       # rough shear modulus


def energy_per_log_radius(log_r):
    r = np.exp(log_r)
    x, y, step = r * np.cos(0.7), r * np.sin(0.7), 1e-4 * r

    def displacement(px, py):
        return burgers * np.arctan2(py, px) / (2 * np.pi)
    gx = (displacement(x + step, y) - displacement(x - step, y)) / (2 * step)
    gy = (displacement(x, y + step) - displacement(x, y - step)) / (2 * step)
    return 0.5 * G * (gx**2 + gy**2) * 2 * np.pi * r**2


line_energy = G * burgers**2 / (4 * np.pi) * np.log(t_sige / burgers)
scaled_integral = quad(lambda s: energy_per_log_radius(s) / line_energy,
                       np.log(burgers), np.log(t_sige))[0]
assert abs(scaled_integral - 1) < 1e-5
line_work = M * f * t_sige * burgers_misfit
work_ratio = line_work / (2 * line_energy)

# Silicon strain while still held by a thick substrate (kept flat)
substrate = 500e-6
e_held = silicon_strain(f, substrate + T_si, t_sige)

print(f"misfit: {100*f:.2f} %")
print(f"each Si layer: {t_outer/nm:.0f} nm")
print(f"SiGe layer: {t_sige/nm:.0f} nm")
print(f"total Si: {T_si/nm:.0f} nm; membrane: {h/nm:.0f} nm")
print(f"common biaxial modulus (rough): {M/GPa:.0f} GPa")
print(f"substrate thickness: {substrate*1e6:.0f} um")
print(f"Si strain before release: {100*e_held:.5f} %")
print(f"Si strain after release: {100*e_si:+.4f} %")
print(f"SiGe strain after release: {100*e_sige:+.4f} %")
print(f"network Si strain, centre: {100*centre[-1]:+.5f} %")
print(f"network curvature, centre: {net_curvature_flat:.1e} 1/m")
print(f"SiGe stress before release: {-M*f/GPa:+.2f} GPa")
print(f"Si stress after release: {M*e_si/GPa:+.2f} GPa")
print(f"SiGe stress after release: {M*e_sige/GPa:+.2f} GPa")
print(f"force per width in Si: {M*e_si*T_si:+.1f} N/m")
print(f"force per width in SiGe: {M*e_sige*t_sige:+.1f} N/m")
print(f"stored energy before release: {energy_before:.3f} J/m^2")
print(f"stored energy after release: {energy_after:.3f} J/m^2")
print(f"growth of a 1 mm width: {e_si*1e-3*1e6:.2f} um")
print(f"edge reach (1 % deviation): {edge_reach/nm:.0f} nm")
print(f"15/50/15 nm, half-stiff SiGe, formula: {100*e_soft:.4f} %")
print(f"same stack, network: {100*strain_soft[-1]:.4f} %")
print(f"10/40/30 nm, SiGe centre offset: {offset/nm:+.0f} nm")
print(f"10/40/30 nm, curvature formula: {curvature:.4e} 1/m")
print(f"10/40/30 nm, curvature network: {net_curvature:.4e} 1/m")
print(f"10/40/30 nm, bend radius: {1e6/abs(curvature):.1f} um")
print(f"10/40/30 nm, bottom face strain: {100*bent_bottom:+.3f} %")
print(f"10/40/30 nm, top face strain: {100*bent_top:+.3f} %")
print(f"Si C11, C12 (rough): {si_c11:.0f}, {si_c12:.0f} GPa")
print(f"Ge C11, C12 (rough): {ge_c11:.0f}, {ge_c12:.0f} GPa")
print(f"biaxial modulus Si: {M_si:.1f} GPa")
print(f"biaxial modulus Ge: {M_ge:.1f} GPa")
print(f"Ge fraction from misfit: {ge_content:.2f}")
print(f"biaxial modulus SiGe: {M_alloy:.1f} GPa")
print(f"Si strain with these moduli: {100*e_real_moduli:.4f} %")
print("Changes of Si strain, in percentage points:")
print(f"  unequal moduli: {100*change_moduli:+.4f}")
print(f"  second order in misfit: {100*change_finite:+.4f}")
print(f"  surface stress {surface_stress:.0f} N/m: {100*change_surface:+.4f}")
print(f"  heating by {heating:.0f} K: {100*change_heat:+.4f}")
print(f"  dislocations {spacing*1e6:.0f} um apart: {100*change_lines:+.4f}")
print(f"expansion Si, Ge: {alpha_si*1e6:.1f}, {alpha_ge*1e6:.1f} 1e-6/K")
print(f"Burgers vector: {burgers/nm:.3f} nm")
print(f"its misfit-relieving part: {burgers_misfit/nm:.3f} nm")
print(f"shear modulus (rough): {G/GPa:.0f} GPa")
print(f"energy of one dislocation line: {line_energy*1e9:.2f} nJ/m")
print(f"work gained by a line pair: {line_work*1e9:.2f} nJ/m")
print(f"work / energy of the pair: {work_ratio:.2f}")
print("all assertions hold")
```

It prints:

```
misfit: 1.00 %
each Si layer: 20 nm
SiGe layer: 40 nm
total Si: 40 nm; membrane: 80 nm
common biaxial modulus (rough): 180 GPa
substrate thickness: 500 um
Si strain before release: 0.00008 %
Si strain after release: +0.5000 %
SiGe strain after release: -0.5000 %
network Si strain, centre: +0.50000 %
network curvature, centre: -1.5e-07 1/m
SiGe stress before release: -1.80 GPa
Si stress after release: +0.90 GPa
SiGe stress after release: -0.90 GPa
force per width in Si: +36.0 N/m
force per width in SiGe: -36.0 N/m
stored energy before release: 0.720 J/m^2
stored energy after release: 0.360 J/m^2
growth of a 1 mm width: 5.00 um
edge reach (1 % deviation): 80 nm
15/50/15 nm, half-stiff SiGe, formula: 0.4545 %
same stack, network: 0.4545 %
10/40/30 nm, SiGe centre offset: -10 nm
10/40/30 nm, curvature formula: -9.3750e+04 1/m
10/40/30 nm, curvature network: -9.3294e+04 1/m
10/40/30 nm, bend radius: 10.7 um
10/40/30 nm, bottom face strain: +0.875 %
10/40/30 nm, top face strain: +0.125 %
Si C11, C12 (rough): 166, 64 GPa
Ge C11, C12 (rough): 129, 48 GPa
biaxial modulus Si: 180.7 GPa
biaxial modulus Ge: 141.3 GPa
Ge fraction from misfit: 0.24
biaxial modulus SiGe: 171.3 GPa
Si strain with these moduli: 0.4867 %
Changes of Si strain, in percentage points:
  unequal moduli: -0.0133
  second order in misfit: -0.0025
  surface stress 1 N/m: -0.0139
  heating by 100 K: +0.0039
  dislocations 1 um apart: -0.0096
expansion Si, Ge: 2.6, 5.9 1e-6/K
Burgers vector: 0.384 nm
its misfit-relieving part: 0.192 nm
shear modulus (rough): 65 GPa
energy of one dislocation line: 3.54 nJ/m
work gained by a line pair: 13.83 nJ/m
work / energy of the pair: 1.95
all assertions hold
```
